# Halogen spin-orbit splittings: extracting zeta, fitting Z, extrapolating to astatine: test program

```python
"""Test Delta = 3*zeta/2 for halogen p^5 atoms and zeta = A*Z**p.

Delta: E(J=1/2)-E(J=3/2); zeta: spin-orbit parameter; Z: nuclear charge.
The four input splittings are fitted and extrapolated to astatine. An
independent radial Dirac model with local exchange judges the extrapolation.
Atomic units are used internally; splittings are printed in cm^-1.
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.linalg import eigh
from scipy.special import erf

light_speed = 1.0 / fine_structure
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100
bohr = physical_constants["Bohr radius"][0]
names = ["F", "Cl", "Br", "I", "At"]
charges = np.array([9, 17, 35, 53, 85])
splittings = np.array([404.0, 882.0, 3685.0, 7603.0])
zetas = 2 * splittings / 3

# Diagonalize the spin-orbit operator for five electrons in six p spin orbitals.
lz = np.diag([1.0, 0.0, -1.0])
lp = np.diag([np.sqrt(2), np.sqrt(2)], 1)
sz = np.diag([0.5, -0.5])
sp = np.array([[0.0, 1.0], [0.0, 0.0]])
ls = np.kron(lz, sz) + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))
annihilators = []
for orbital in range(6):
    operator = np.eye(1)
    for site in range(6):
        if site < orbital:
            factor = np.diag([1.0, -1.0])
        elif site == orbital:
            factor = sp
        else:
            factor = np.eye(2)
        operator = np.kron(operator, factor)
    annihilators.append(operator)
many_body = sum(ls[i, j] * annihilators[i].T @ annihilators[j]
                for i in range(6) for j in range(6))
number = np.diag(sum(a.T @ a for a in annihilators))
five = np.where(np.abs(number - 5) < 1e-10)[0]
hole_levels = np.linalg.eigvalsh(many_body[np.ix_(five, five)])
assert np.allclose(hole_levels, [-0.5] * 4 + [1.0] * 2, atol=1e-12)


def power_fit(z, values):
    """Return exponent and log prefactor from centred sums."""
    x, y = np.log(z), np.log(values)
    dx = x - x.mean()
    exponent = np.sum(dx * (y - y.mean())) / np.sum(dx**2)
    return exponent, y.mean() - exponent * x.mean()


def predict(z, fit):
    return np.exp(fit[1] + fit[0] * np.log(z))


fit = power_fit(charges[:4], zetas)
assert np.allclose(fit, np.polyfit(np.log(charges[:4]), np.log(zetas), 1))
fitted = predict(charges[:4], fit)
residuals = np.log(zetas / fitted)
log_z = np.log(charges[:4])
slope_error = np.sqrt(np.sum(residuals**2) / 2
                      / np.sum((log_z - log_z.mean())**2))
zeta_at = predict(85, fit)
delta_at = 1.5 * zeta_at
pair_exponents = np.diff(np.log(zetas)) / np.diff(log_z)
iodine_prediction = 1.5 * predict(53, power_fit(charges[:3], zetas[:3]))
last_pair_at = 1.5 * predict(85, power_fit(charges[2:4], zetas[2:]))
fourth_power_at = splittings[3] * (85 / 53)**4

# Logarithmic radial grid and a smeared nucleus.
step = 0.0125
log_r = np.arange(np.log(1e-7), np.log(60), step)
r = np.exp(log_r)
weight = r * step
nuclear_radius = 5e-15 / bohr
nuclear_shape = erf(np.sqrt(1.5) * r / nuclear_radius) / r


def make_basis(kappa, ratio):
    """Normalized large functions and kinetically balanced small functions."""
    ell = kappa if kappa > 0 else -kappa - 1
    count = int(np.ceil(np.log(3e7 / 0.03) / np.log(ratio))) + 1
    exponents = 0.03 * ratio**np.arange(count)
    large = r**(ell + 1) * np.exp(-exponents[:, None] * r**2)
    large /= np.sqrt((large**2) @ weight)[:, None]
    slope = ((ell + 1 + kappa) / r - 2 * exponents[:, None] * r) * large
    small = slope / np.sqrt((slope**2) @ weight)[:, None]
    return (large, small, (large * weight) @ large.T,
            (small * weight) @ small.T, (slope * weight) @ small.T,
            (slope * weight) @ slope.T)


def solve(basis, potential, relativistic):
    """Positive-energy radial orbitals; rest energy is removed."""
    large, small, sl, ss, coupling, kinetic = basis
    vl = (large * (weight * potential)) @ large.T
    if not relativistic:
        energy, coeff = eigh(vl + 0.5 * kinetic, sl)
        return energy, coeff.T @ large, np.zeros((len(large), len(r)))
    vs = (small * (weight * potential)) @ small.T
    n = len(large)
    hamiltonian = np.block([
        [vl, light_speed * coupling],
        [light_speed * coupling.T, vs - 2 * light_speed**2 * ss]])
    metric = np.block([[sl, np.zeros((n, n))], [np.zeros((n, n)), ss]])
    energy, coeff = eigh(hamiltonian, metric)
    coeff = coeff[:, n:]
    return energy[n:], coeff[:n].T @ large, coeff[n:].T @ small


def atom(z, shells, relativistic=True, ratio=2.2):
    """Self-consistent spherical p^5 atom with local-density exchange."""
    kappas = [k for ell in range(len(shells))
              for k in ([-1] if ell == 0 else [ell, -ell - 1])]
    bases = {k: make_basis(k, ratio) for k in kappas}
    screening = (z - 1) * (1 - 1 / (1 + 1.13 * z**(1 / 3) * r)**2) / r
    for iteration in range(500):
        potential = -z * nuclear_shape + screening
        density = np.zeros_like(r)
        valence = {}
        for kappa in kappas:
            ell = kappa if kappa > 0 else -kappa - 1
            energy, large, small = solve(bases[kappa], potential, relativistic)
            occupation = np.full(shells[ell], 2.0 * abs(kappa))
            if ell == 1:
                occupation[-1] *= 5 / 6
                valence[kappa] = (energy[shells[1] - 1], large[shells[1] - 1])
            density += occupation @ (large[:shells[ell]]**2
                                     + small[:shells[ell]]**2)
        charge = density * weight
        outer = charge / r
        hartree = ((np.cumsum(charge) - charge / 2) / r
                   + np.sum(outer) - np.cumsum(outer) + outer / 2)
        exchange = -(3 * density / (4 * np.pi**2 * r**2))**(1 / 3)
        updated = hartree + exchange
        change = np.max(np.abs(r * (updated - screening)))
        if change < 1e-5:
            break
        screening += 0.3 * (updated - screening)
    assert change < 1e-5, "self-consistency not reached"
    assert abs(np.sum(charge) - z) < 1e-6
    if relativistic:
        return (valence[-2][0] - valence[1][0]) * to_cm
    orbital = valence[1][1]
    force = np.gradient(potential, log_r) / r
    inverse_cube = np.sum(weight * orbital**2 / r**3)
    force_mean = np.sum(weight * orbital**2 * force / r)
    first_order = 1.5 * force_mean / (2 * light_speed**2) * to_cm
    return first_order, inverse_cube, force_mean / inverse_cube


# Check the radial solver against the analytic bare-nucleus fine structure.
bare = -53 * nuclear_shape
bare_gap = (solve(make_basis(-2, 2.2), bare, True)[0][0]
            - solve(make_basis(1, 2.2), bare, True)[0][0])
coupling_z = 53 * fine_structure
gamma = np.sqrt(1 - coupling_z**2)
analytic_gap = light_speed**2 * (np.sqrt(1 - coupling_z**2 / 4)
                                 - np.sqrt((1 + gamma) / 2))
assert abs(bare_gap / analytic_gap - 1) < 1e-3

# Entries count occupied s, p, d and f shells; the last p shell holds five.
configurations = [(2, 1), (3, 2), (4, 3, 1), (5, 4, 2), (6, 5, 3, 1)]
dirac = np.array([atom(z, s) for z, s in zip(charges, configurations)])
nonrel = np.array([atom(z, s, False) for z, s in zip(charges, configurations)])
first_order, inverse_cube, effective_charge = nonrel.T
enhancement = dirac / first_order
iodine_large_basis = atom(53, configurations[3], ratio=2.0)
basis_change = abs(iodine_large_basis / dirac[3] - 1)
assert basis_change < 0.005
# The tolerance covers local exchange and the omitted two-electron spin terms.
assert np.max(np.abs(dirac[:4] / splittings - 1)) < 0.30
assert abs(enhancement[0] - 1) < 0.03
assert enhancement[4] > 1.1 and enhancement[4] > enhancement[3]
dirac_fit = power_fit(charges[:4], dirac[:4])
first_fit = power_fit(charges[:4], first_order[:4])
dirac_excess = dirac[4] / predict(85, dirac_fit)
first_excess = first_order[4] / predict(85, first_fit)
cube_exponent = power_fit(charges[:4], inverse_cube[:4])[0]
charge_exponent = power_fit(charges[:4], effective_charge[:4])[0]
assert cube_exponent < 1.5
assert dirac_excess > 1.1 and dirac_excess > first_excess
assert dirac[4] > 1.2 * delta_at

print("p^5 levels / zeta:", np.round(hole_levels, 6))
for i in range(4):
    print(f"{names[i]}: Z={charges[i]}, Delta={splittings[i]:.0f} cm^-1, "
          f"zeta={zetas[i]:.1f} cm^-1")
    print(f"  ln Z={log_z[i]:.4f}, ln(zeta/cm^-1)={np.log(zetas[i]):.4f}, "
          f"fit zeta={fitted[i]:.1f} cm^-1, log residual={residuals[i]:+.4f}")
print(f"Mean ln Z={log_z.mean():.4f}, mean ln zeta={np.log(zetas).mean():.4f}")
dx = log_z - log_z.mean()
print(f"Centred sums: Sxx={np.sum(dx**2):.4f}, "
      f"Sxy={np.sum(dx * np.log(zetas)):.4f}")
print(f"Exponent p={fit[0]:.4f}, fit standard error={slope_error:.4f}")
print(f"ln(A/cm^-1)={fit[1]:.4f}, A={np.exp(fit[1]):.4f} cm^-1")
print(f"At extrapolated zeta={zeta_at:.0f} cm^-1")
print(f"At extrapolated Delta={delta_at:.0f} cm^-1 "
      f"= {delta_at / to_cm * physical_constants['Hartree energy in eV'][0]:.3f} eV")
print("Pair exponents F-Cl, Cl-Br, Br-I:", np.round(pair_exponents, 3))
print(f"I predicted from F, Cl, Br: Delta={iodine_prediction:.0f} cm^-1, "
      f"error={100 * (iodine_prediction / splittings[3] - 1):.1f} percent")
print(f"At from Br-I line: Delta={last_pair_at:.0f} cm^-1")
print(f"At from I with Z^4: Delta={fourth_power_at:.0f} cm^-1")
print(f"Bare Z=53 2p gap: numerical={bare_gap:.5f}, "
      f"analytic={analytic_gap:.5f} hartree")
print("Model: Dirac Delta, first-order Delta in cm^-1; their ratio")
for i in range(5):
    print(f"{names[i]}: {dirac[i]:.0f}, {first_order[i]:.0f}; "
          f"{enhancement[i]:.3f}")
    print(f"  <r^-3>={inverse_cube[i]:.3f} bohr^-3, "
          f"Z_eff={effective_charge[i]:.2f}")
print("Dirac model error for F, Cl, Br, I in percent:",
      np.round(100 * (dirac[:4] / splittings - 1), 1))
print(f"Model exponents: <r^-3> {cube_exponent:.3f}, "
      f"Z_eff {charge_exponent:.3f}, first-order Delta {first_fit[0]:.3f}, "
      f"Dirac Delta {dirac_fit[0]:.3f}")
print(f"At model value / its four-point extrapolation: "
      f"Dirac {dirac_excess:.3f}, first order {first_excess:.3f}")
print(f"At Dirac model / extrapolation of given data={dirac[4] / delta_at:.3f}")
print(f"I gap change with larger basis={100 * basis_change:.4f} percent")
print("ALL CHECKS PASSED")
```

Printed output:

```
p^5 levels / zeta: [-0.5 -0.5 -0.5 -0.5  1.   1. ]
F: Z=9, Delta=404 cm^-1, zeta=269.3 cm^-1
  ln Z=2.1972, ln(zeta/cm^-1)=5.5959, fit zeta=240.8 cm^-1, log residual=+0.1118
Cl: Z=17, Delta=882 cm^-1, zeta=588.0 cm^-1
  ln Z=2.8332, ln(zeta/cm^-1)=6.3767, fit zeta=706.4 cm^-1, log residual=-0.1834
Br: Z=35, Delta=3685 cm^-1, zeta=2456.7 cm^-1
  ln Z=3.5553, ln(zeta/cm^-1)=7.8066, fit zeta=2396.8 cm^-1, log residual=+0.0247
I: Z=53, Delta=7603 cm^-1, zeta=5068.7 cm^-1
  ln Z=3.9703, ln(zeta/cm^-1)=8.5308, fit zeta=4836.5 cm^-1, log residual=+0.0469
Mean ln Z=3.1390, mean ln zeta=7.0775
Centred sums: Sxx=1.8448, Sxy=3.1213
Exponent p=1.6919, fit standard error=0.1152
ln(A/cm^-1)=1.7666, A=5.8512 cm^-1
At extrapolated zeta=10755 cm^-1
At extrapolated Delta=16132 cm^-1 = 2.000 eV
Pair exponents F-Cl, Cl-Br, Br-I: [1.228 1.98  1.745]
I predicted from F, Cl, Br: Delta=6710 cm^-1, error=-11.7 percent
At from Br-I line: Delta=17340 cm^-1
At from I with Z^4: Delta=50299 cm^-1
Bare Z=53 2p gap: numerical=14.49399, analytic=14.49448 hartree
Model: Dirac Delta, first-order Delta in cm^-1; their ratio
F: 511, 510; 1.002
  <r^-3>=7.753 bohr^-3, Z_eff=7.50
Cl: 1007, 1000; 1.007
  <r^-3>=7.501 bohr^-3, Z_eff=15.21
Br: 4035, 3883; 1.039
  <r^-3>=13.477 bohr^-3, Z_eff=32.87
I: 8142, 7394; 1.101
  <r^-3>=16.621 bohr^-3, Z_eff=50.75
At: 23820, 17774; 1.340
  <r^-3>=24.565 bohr^-3, Z_eff=82.55
Dirac model error for F, Cl, Br, I in percent: [26.4 14.2  9.5  7.1]
Model exponents: <r^-3> 0.474, Z_eff 1.078, first-order Delta 1.552, Dirac Delta 1.602
At model value / its four-point extrapolation: Dirac 1.456, first order 1.202
At Dirac model / extrapolation of given data=1.477
I gap change with larger basis=0.0019 percent
ALL CHECKS PASSED
```
